# Why Compression Barely Changes Polarization in Films with Stiff Polar Wells: a numerical check

```python
"""Why compression changes the polarization of a strongly polar film little.

Result under test, for a film compressed by e from its stress-free lattice:
    dP/P0 = K e / (2 |us|),   K = k_el / (k_L + k_el) < 1
P0: polarization of the free tetragonal crystal; us = Q12 P0^2: its in-plane
spontaneous strain; k_L = 8 b P0^2 + 24 c P0^4: Landau curvature;
k_el = 8 Q12^2 P0^2 / (s11 + s12): elastic curvature at fixed misfit strain.
Landau energy: a P^2 + b P^4 + c P^6, P along the film normal.
Units: energy density GJ/m^3 (= GPa), P in C/m^2, field in GV/m.
The numerical side minimizes the full three-axis elastic energy.
"""
import numpy as np
import sympy as sp
from scipy.constants import epsilon_0

Q11, Q12 = 0.09, -0.03          # electrostriction, m^4/C^2
s11, s12 = 0.008, -0.003        # compliances, 1/GPa
s = s11 + s12
compression = 0.01
strong = (-0.8, 0.1, 0.4)       # Landau coefficients a, b, c
weak = (-0.05, 0.1, 0.4)
softening = 20.0
soft = tuple(value / softening for value in strong)

# Full energy as a function of P, in-plane strain u and normal strain w
P, u, w, E, a, b, c = sp.symbols("P u w E a b c", real=True)
compliance = np.array([[s11, s12, s12], [s12, s11, s12], [s12, s12, s11]])
stiffness_matrix = sp.Matrix(np.linalg.inv(compliance).tolist())
elastic_strain = sp.Matrix([u - Q12*P**2, u - Q12*P**2, w - Q11*P**2])
elastic_energy = (elastic_strain.T * stiffness_matrix * elastic_strain)[0] / 2
full_energy = a*P**2 + b*P**4 + c*P**6 + elastic_energy - E*P
arguments = (P, u, w, E, a, b, c)
variables = (P, u, w)
energy = sp.lambdify(arguments, full_energy, "numpy")
gradient = sp.lambdify(
    arguments, [sp.diff(full_energy, v) for v in variables], "numpy")
hessian = sp.lambdify(arguments, sp.hessian(full_energy, variables), "numpy")


def relax(film, start, active, field=0.0):
    """Newton minimization over the active entries of the state (P, u, w)."""
    state = np.array(start, dtype=float)
    for _ in range(80):
        slope = np.array(gradient(*state, field, *film), dtype=float)[active]
        curvature = np.array(hessian(*state, field, *film), dtype=float)
        curvature = curvature[np.ix_(active, active)]
        step = np.linalg.solve(curvature, slope)
        state[active] -= step
        if np.max(np.abs(step)) < 1e-12:
            break
    else:
        raise AssertionError("minimization did not converge")
    assert np.all(np.linalg.eigvalsh(curvature) > 0)
    return state


def free_state(film):
    """Stress-free crystal, started from a grid search of the Landau energy."""
    grid = np.linspace(0.05, 1.4, 271)
    landau = film[0]*grid**2 + film[1]*grid**4 + film[2]*grid**6
    p = grid[np.argmin(landau)]
    return relax(film, [p, Q12*p**2, Q11*p**2], [0, 1, 2])


def at_misfit(film, reference, misfit, field=0.0):
    return relax(film, [reference[0], misfit, reference[2]], [0, 2], field)


def numerical_gain(film, reference, h=1e-5):
    """Fractional polarization change per unit compression."""
    more = at_misfit(film, reference, reference[1] - h)[0]
    less = at_misfit(film, reference, reference[1] + h)[0]
    return (more - less) / (2*h*reference[0])


def analyse(film):
    fa, fb, fc = film
    ref = free_state(film)
    p0 = np.sqrt((-fb + np.sqrt(fb**2 - 3*fa*fc)) / (3*fc))
    us = Q12*p0**2
    assert np.isclose(ref[0], p0, rtol=1e-9)
    assert np.isclose(ref[1], us, rtol=1e-9)
    k_landau = 8*fb*p0**2 + 24*fc*p0**4
    k_elastic = 8*Q12**2*p0**2/s
    K = k_elastic/(k_landau + k_elastic)
    drive = 4*abs(Q12)*p0/s
    gain = K/(2*abs(us))

    # Linear response against direct minimization
    measured_gain = numerical_gain(film, ref)
    assert np.isclose(measured_gain, gain, rtol=1e-5)
    assert measured_gain < 1/(2*abs(us))

    # Drive: change of the force on P when P is held and the film compressed
    h = 1e-5
    forces = []
    for shift in (-h, h):
        held = relax(film, [ref[0], ref[1] + shift, ref[2]], [2])
        forces.append(-gradient(*held, 0.0, *film)[0])
    assert np.isclose((forces[0] - forces[1])/(2*h), drive, rtol=1e-6)

    # Susceptibilities from small fields, misfit fixed and crystal free
    chi_fixed = (at_misfit(film, ref, ref[1], h)[0]
                 - at_misfit(film, ref, ref[1], -h)[0])/(2*h)
    chi_free = (relax(film, ref, [0, 1, 2], h)[0]
                - relax(film, ref, [0, 1, 2], -h)[0])/(2*h)
    assert np.isclose(1/chi_fixed, k_landau + k_elastic, rtol=1e-5)
    assert np.isclose(1/chi_free, k_landau, rtol=1e-5)
    assert np.isclose(1 - chi_fixed/chi_free, K, rtol=1e-4)

    # Finite compression: global minimum and reduced energy on a P scan
    misfit = ref[1] - compression
    final = at_misfit(film, ref, misfit)
    lowest = energy(*final, 0.0, *film)
    for p in np.linspace(0, 1.3, 66):
        trial = relax(film, [p, misfit, Q11*p**2], [2])
        value = energy(*trial, 0.0, *film)
        reduced = fa*p**2 + fb*p**4 + fc*p**6 + (misfit - Q12*p**2)**2/s
        assert np.isclose(value, reduced, rtol=1e-9, atol=1e-12)
        assert value >= lowest - 1e-12

    # Concavity makes the linear law an overestimate
    scan = [at_misfit(film, ref, ref[1] - e)[0]
            for e in np.linspace(0, 0.02, 9)]
    assert np.all(np.diff(scan, 2) < 0)
    change = final[0]/ref[0] - 1
    assert 0 < change < gain*compression
    return dict(p0=p0, us=us, drive=drive, kL=k_landau, kel=k_elastic,
                K=K, gain=gain, chi=chi_fixed, final=final[0], change=change)


results = {name: analyse(film) for name, film in
           (("strong", strong), ("weak", weak), ("soft control", soft))}
S, W, C = results["strong"], results["weak"], results["soft control"]

# Strong film: larger drive, yet smaller absolute and fractional response
assert S["drive"] > W["drive"]
assert S["final"] - S["p0"] < W["final"] - W["p0"]
assert S["change"] < W["change"]
assert abs(S["gain"]*compression/S["change"] - 1) < 0.1
# Same polarization but a softer well: a clearly larger response
assert np.isclose(C["p0"], S["p0"]) and C["change"] > 2*S["change"]

# Quartic films: fractional response ~ 1/P0^2, absolute response ~ 1/P0
quartic = [(-0.05, 0.1, 0.0), (-0.2, 0.1, 0.0)]
references = [free_state(film) for film in quartic]
gains = [numerical_gain(f, r) for f, r in zip(quartic, references)]
p_ratio = references[1][0]/references[0][0]
gain_ratio = gains[0]/gains[1]
absolute_ratio = gain_ratio/p_ratio
assert np.isclose(gain_ratio, p_ratio**2, rtol=1e-5)
assert np.isclose(absolute_ratio, p_ratio, rtol=1e-5)

print(f"Q11, Q12 = {Q11}, {Q12} m^4/C^2")
print(f"s11, s12 = {s11}, {s12} 1/GPa")
print(f"s11 + s12 = {s:.3f} 1/GPa")
print(f"extra compression = {100*compression:.1f} %")
print(f"control: a, b, c of strong film divided by {softening:.0f}")
for name, film in (("strong", strong), ("weak", weak), ("soft control", soft)):
    r = results[name]
    print(f"[{name}] a = {film[0]:.4f} GJ m/C^2")
    print(f"  b = {film[1]:.4f} GJ m^5/C^4, c = {film[2]:.4f} GJ m^9/C^6")
    print(f"  P0 = {r['p0']:.4f} C/m^2")
    print(f"  spontaneous in-plane strain = {100*r['us']:.3f} %")
    print(f"  drive at this compression = {r['drive']*compression:.4f} GV/m")
    print(f"  k_L = {r['kL']:.4f} GV m/C")
    print(f"  k_el = {r['kel']:.4f} GV m/C")
    print(f"  k_L + k_el = {r['kL'] + r['kel']:.4f} GV m/C")
    print(f"  relative susceptibility = {r['chi']*1e-9/epsilon_0:.1f}")
    print(f"  K = {r['K']:.4f}")
    print(f"  ceiling on linear dP/P0 = {50*compression/abs(r['us']):.2f} %")
    print(f"  linear dP/P0 = {100*r['gain']*compression:.2f} %")
    print(f"  minimized P = {r['final']:.4f} C/m^2")
    print(f"  minimized change = {r['final'] - r['p0']:.4f} C/m^2")
    print(f"  minimized dP/P0 = {100*r['change']:.2f} %")
print(f"weak/strong linear response ratio = {W['gain']/S['gain']:.2f}")
print(f"  factor from spontaneous strain = {S['us']/W['us']:.2f}")
print(f"  factor from K = {W['K']/S['K']:.2f}")
print(f"quartic pair: P0 = {references[0][0]:.3f}, "
      f"{references[1][0]:.3f} C/m^2")
print(f"  fractional response falls by factor {gain_ratio:.3f}")
print(f"  absolute response falls by factor {absolute_ratio:.3f}")
print("OK")
```

Running it gives:

```
Q11, Q12 = 0.09, -0.03 m^4/C^2
s11, s12 = 0.008, -0.003 1/GPa
s11 + s12 = 0.005 1/GPa
extra compression = 1.0 %
control: a, b, c of strong film divided by 20
[strong] a = -0.8000 GJ m/C^2
  b = 0.1000 GJ m^5/C^4, c = 0.4000 GJ m^9/C^6
  P0 = 0.8587 C/m^2
  spontaneous in-plane strain = -2.212 %
  drive at this compression = 0.2061 GV/m
  k_L = 5.8101 GV m/C
  k_el = 1.0619 GV m/C
  k_L + k_el = 6.8719 GV m/C
  relative susceptibility = 16.4
  K = 0.1545
  ceiling on linear dP/P0 = 22.60 %
  linear dP/P0 = 3.49 %
  minimized P = 0.8875 C/m^2
  minimized change = 0.0288 C/m^2
  minimized dP/P0 = 3.35 %
[weak] a = -0.0500 GJ m/C^2
  b = 0.1000 GJ m^5/C^4, c = 0.4000 GJ m^9/C^6
  P0 = 0.3703 C/m^2
  spontaneous in-plane strain = -0.411 %
  drive at this compression = 0.0889 GV/m
  k_L = 0.2903 GV m/C
  k_el = 0.1975 GV m/C
  k_L + k_el = 0.4878 GV m/C
  relative susceptibility = 231.5
  K = 0.4049
  ceiling on linear dP/P0 = 121.53 %
  linear dP/P0 = 49.20 %
  minimized P = 0.5037 C/m^2
  minimized change = 0.1334 C/m^2
  minimized dP/P0 = 36.02 %
[soft control] a = -0.0400 GJ m/C^2
  b = 0.0050 GJ m^5/C^4, c = 0.0200 GJ m^9/C^6
  P0 = 0.8587 C/m^2
  spontaneous in-plane strain = -2.212 %
  drive at this compression = 0.2061 GV/m
  k_L = 0.2905 GV m/C
  k_el = 1.0619 GV m/C
  k_L + k_el = 1.3524 GV m/C
  relative susceptibility = 83.5
  K = 0.7852
  ceiling on linear dP/P0 = 22.60 %
  linear dP/P0 = 17.75 %
  minimized P = 0.9954 C/m^2
  minimized change = 0.1366 C/m^2
  minimized dP/P0 = 15.91 %
weak/strong linear response ratio = 14.09
  factor from spontaneous strain = 5.38
  factor from K = 2.62
quartic pair: P0 = 0.500, 1.000 C/m^2
  fractional response falls by factor 4.000
  absolute response falls by factor 2.000
OK
```
